# Why t2g bands of cubic perovskites are nearly two dimensional

**Question.** The $t_{2g}$ conduction bands of a cubic perovskite such as SrTiO$_3$ belong to a crystal in which $x$, $y$ and $z$ are equivalent. Why does each of these bands nevertheless disperse strongly in two directions and weakly in the third, and what fixes the ratio of the heavy mass to the light mass?

**Answer.**

## The crystal and the orbitals

Let Ti sit at the corners of a cubic lattice with constant $a$, and O at the midpoints of the cube edges. Each Ti then has six oxygen neighbours, at $\pm a/2$ along $x$, $y$ and $z$. An oxygen is called an $x$-bond, $y$-bond or $z$-bond oxygen according to the Ti–O–Ti line on which it lies.

The model is a one-electron tight-binding model with orthonormal orbitals: Ti $3d$ and O $2p$. Spin-orbit coupling and hopping between oxygens are left out at first and restored later. The cubic phase is assumed, with straight Ti–O–Ti lines. The masses are band masses, without any contribution from lattice vibrations.

The three $t_{2g}$ orbitals are $d_{xy}$, $d_{yz}$ and $d_{zx}$. It is enough to follow $d_{xy}$, because the other two are obtained by permuting the axes.

## Which oxygen orbitals can $d_{xy}$ reach?

The function $xy$ changes sign under $x\to-x$ and also under $y\to-y$. A hopping matrix element vanishes if a mirror that leaves the bond in place gives its two orbitals opposite parities.

*Bond along $z$.* Both mirrors, $x\to-x$ and $y\to-y$, leave the bond in place. The partner of $d_{xy}$ would have to be odd under both. But $p_x$ is odd under the first only, $p_y$ under the second only, and $p_z$ under neither. All three matrix elements are therefore zero.

*Bond along $x$.* The mirrors that leave this bond in place are $y\to-y$ and $z\to-z$. Under them $d_{xy}$ is odd and even, respectively. Among the $p$ orbitals only $p_y$ has these parities.

*Bond along $y$.* Exchanging $x$ and $y$ in the last argument leaves only $p_x$.

In the two allowed cases each orbital has one nodal plane containing the bond. This is the definition of a $\pi$ bond, and the matrix element has magnitude $t=|V_{pd\pi}|$. Call it $\tau$ for the oxygen at $+a/2$ along $x$, so that $\tau^2=t^2$. Inversion through the Ti site carries this oxygen to $-a/2$; it leaves $d_{xy}$ unchanged and reverses $p_y$, so there the element is $-\tau$. The mirror that exchanges $x$ and $y$ gives the same $\pm\tau$ for $p_x$ on the $y$ bonds.

## Why the electron stays in its plane and in its orbital

An electron in $d_{xy}$ can step onto $p_y$ of an $x$-bond oxygen. Where can it go next? The $p_y$ orbital there is odd under $y\to-y$ and even under $z\to-z$. Of the five $d$ orbitals on the next Ti, $d_{yz}$ is odd under $z\to-z$, while $d_{zx}$, $d_{x^2-y^2}$ and $d_{3z^2-r^2}$ are even under $y\to-y$. Only $d_{xy}$ fits. The electron has moved by $a$ along $x$ and is again in a $d_{xy}$ orbital. The same happens along $y$, and along $z$ the first step is forbidden.

Thus nearest-neighbour Ti–O hopping gives three separate families of motion: $xy$ electrons in $xy$ planes, $yz$ electrons in $yz$ planes, and $zx$ electrons in $zx$ planes.

The sign of the two-step hop places the band minimum. The intermediate oxygen lies on the $+x$ side of the first Ti and on the $-x$ side of the second, so the product of the two matrix elements is $-t^2$. If the electron's energy is about $\Delta$ above the oxygen level, second-order perturbation theory divides this product by $\Delta$. The effective hop is $-t^2/\Delta$. A negative hop favours equal phases on neighbouring sites, which puts the minimum at $\Gamma$, the point $\mathbf k=0$.

## The dispersion

Form Bloch sums with phase factors taken at the true orbital positions. The coupling between $d_{xy}$ and $p_y$ on the $x$-bond oxygens is

$$
\tau e^{ik_xa/2}-\tau e^{-ik_xa/2}=2i\tau\sin\frac{k_xa}{2}.
$$

The coupling to $p_x$ on the $y$-bond oxygens is $2i\tau\sin(k_ya/2)$. Write $s_x=\sin(k_xa/2)$, $s_y=\sin(k_ya/2)$ and $S=s_x^2+s_y^2$. Let $E_p$ be the oxygen level and $\varepsilon$ the energy of the $d_{xy}$ Bloch state before it couples to oxygen. With amplitudes $c_d$, $c_1$ and $c_2$, the eigenvalue equations are

$$
\begin{aligned}
(E-\varepsilon)c_d&=2i\tau(s_xc_1+s_yc_2),\\
(E-E_p)c_1&=-2i\tau s_xc_d,\\
(E-E_p)c_2&=-2i\tau s_yc_d .
\end{aligned}
$$

The minus signs come from complex conjugation. One solution has $E=E_p$, $c_d=0$ and $s_xc_1+s_yc_2=0$; it is nonbonding. For the others, multiply the first equation by $E-E_p$ and insert the second and third. Since $(2i\tau)(-2i\tau)=4t^2$,

$$
(E-\varepsilon)(E-E_p)=4t^2S. \tag{1}
$$

This quadratic equation has the roots

$$
E_\pm=\frac{\varepsilon+E_p}{2}\pm\sqrt{\left(\frac{\varepsilon-E_p}{2}\right)^2+4t^2S}. \tag{2}
$$

The upper root is the conduction band. With Ti–O hopping alone, $\varepsilon$ is a constant and $k_z$ appears nowhere. The band is then strictly two dimensional, its mass along $z$ is infinite, and so is the mass ratio. Thus $pd\pi$ hopping explains the light mass and the anisotropy, but a finite heavy mass needs another process.

## What makes the heavy mass finite

The simplest such process is direct hopping between neighbouring Ti atoms. Along $x$ or $y$, $d_{xy}$ has one nodal plane containing the bond, and the matrix element is $V_{dd\pi}$. Along $z$ it has two such planes, $x=0$ and $y=0$, and the element is $V_{dd\delta}$. The mirror argument used above shows that $d_{xy}$ does not couple to any other $d$ orbital along these three directions. Equations (1) and (2) therefore keep their form, with

$$
\varepsilon(\mathbf k)=E_d+2V_{dd\pi}(\cos k_xa+\cos k_ya)+2V_{dd\delta}\cos k_za. \tag{3}
$$

A $\delta$ hop is weak because the lobes of the two orbitals lie side by side, perpendicular to the line joining the atoms. Overlap integrals in the minimal STO-3G basis illustrate the order of magnitude: $0.0998$ for Ti $3d$–O $2p$ $\pi$ at distance $a/2$, $-0.0059$ for Ti–Ti $\pi$ at distance $a$, and $0.00056$ for Ti–Ti $\delta$ at distance $a$, with $a=0.39$ nm. Such a small basis describes orbital tails crudely, and an overlap is not a hopping energy. These numbers support the ordering, not particular values of $V_{dd\pi}$ and $V_{dd\delta}$.

## The two masses and their ratio

Define the separation at $\Gamma$ as

$$
\Delta=\varepsilon(0)-E_p=E_d+4V_{dd\pi}+2V_{dd\delta}-E_p>0 .
$$

At $\Gamma$ we have $S=0$, so the upper root is $E=\varepsilon(0)$. For small $k$, $\sin^2(k_xa/2)\approx k_x^2a^2/4$, and hence $S\approx a^2(k_x^2+k_y^2)/4$. Divide (1) by $E-E_p$. The right side is already of order $k^2$, so to this order the divisor may be replaced by $\Delta$:

$$
E\approx\varepsilon(\mathbf k)+\frac{t^2a^2}{\Delta}(k_x^2+k_y^2).
$$

Next expand (3) with $\cos u\approx1-u^2/2$:

$$
\varepsilon(\mathbf k)\approx\varepsilon(0)-V_{dd\pi}a^2(k_x^2+k_y^2)-V_{dd\delta}a^2k_z^2 .
$$

Adding the two contributions gives

$$
E\approx\varepsilon(0)+a^2\left(\frac{t^2}{\Delta}-V_{dd\pi}\right)(k_x^2+k_y^2)-a^2V_{dd\delta}k_z^2 .
$$

For $\Gamma$ to be a minimum, both coefficients must be positive: $V_{dd\pi}<t^2/\Delta$ and $V_{dd\delta}<0$. Comparison with $\hbar^2k^2/2m$ then gives

$$
m_l=\frac{\hbar^2}{2a^2\left(t^2/\Delta-V_{dd\pi}\right)},\qquad
m_h=\frac{\hbar^2}{2a^2|V_{dd\delta}|}, \tag{4}
$$

$$
\boxed{\frac{m_h}{m_l}=\frac{t^2/\Delta-V_{dd\pi}}{|V_{dd\delta}|}} \tag{5}
$$

The ratio compares an allowed two-step hop, corrected by direct $\pi$ hopping, with a weak direct $\delta$ hop. As $V_{dd\delta}\to0$ it diverges, as it must. A positive $V_{dd\delta}$ would make $\Gamma$ a maximum along $k_z$, and (5) would no longer describe the band bottom.

Along one cubic axis, say $z$, the $xy$ band is heavy while the $yz$ and $zx$ bands are light. The sum of the three inverse masses is $2/m_l+1/m_h$ along each axis. The cubic equivalence of the axes is thus kept by the set of three bands, though not by any one of them.

## Numbers for a SrTiO$_3$-like model

SrTiO$_3$ enters through its structure and its empty $t_{2g}$ bands. The parameters are round values chosen for a titanate of this kind, neither fitted nor calculated from first principles:

- $a=0.39$ nm, $t=1.00$ eV, $\Delta=3.00$ eV;
- $V_{dd\pi}=0.050$ eV, $V_{dd\delta}=-0.030$ eV.

The two-step term is $t^2/\Delta=1.00/3.00=0.3333$ eV. Subtracting $V_{dd\pi}$ leaves $0.2833$ eV. Equation (4) gives

$$
m_l=\frac{\hbar^2}{2a^2(0.2833\ \text{eV})}=0.884\,m_e,\qquad
m_h=\frac{\hbar^2}{2a^2(0.030\ \text{eV})}=8.35\,m_e .
$$

In SI units these are $8.05\times10^{-31}$ kg and $7.61\times10^{-30}$ kg. The ratio is

$$
\frac{m_h}{m_l}=\frac{0.2833}{0.030}=9.44 .
$$

This is a property of the chosen model, not a prediction for the material. The least certain parameter stands alone in the denominator. At fixed $\Delta$, the ratio is $28.3$ for $V_{dd\delta}=-0.01$ eV, $14.2$ for $-0.02$ eV and $5.7$ for $-0.05$ eV. What the model establishes is the mechanism and the formula; a reliable value for SrTiO$_3$ requires a reliable value of the small hopping.

The numerical check checks the selection rule with explicit one-electron integrals, and the dispersion and masses by diagonalizing a 14-orbital Hamiltonian that also contains the $e_g$ orbitals and $\sigma$ hopping.

## How two dimensional is the whole band?

The mass ratio describes the neighbourhood of $\Gamma$. The band widths describe the rest of the zone. Measure energies from $E_p$. At X, where $k_xa=\pi$ and $k_y=k_z=0$, we have $S=1$ and $\varepsilon=\Delta-4V_{dd\pi}=2.80$ eV. Equation (2) gives

$$
E_X=1.40+\sqrt{1.40^2+4}=3.841\ \text{eV},
$$

a rise of $0.841$ eV from $\Gamma$. At M, where $k_xa=k_ya=\pi$, we have $S=2$ and $\varepsilon=\Delta-8V_{dd\pi}=2.60$ eV, and the rise is $1.413$ eV. Let Z denote the point $k_x=k_y=0$, $k_za=\pi$; cubic symmetry makes it equivalent to X, but for the $xy$ orbital it lies along the normal to the orbital's plane. Along $\Gamma$–Z, $S=0$ and the band energy is $\varepsilon$ itself. Its rise is

$$
2|V_{dd\delta}|(1-\cos k_za),
$$

which reaches $4|V_{dd\delta}|=0.120$ eV at Z.

This last energy tells when a partly filled $xy$ band, taken alone and without spin-orbit coupling, has a Fermi surface of two-dimensional type. First, where is the minimum in a plane of fixed $k_z$? Because $\cos k_xa+\cos k_ya=2-2S$, equation (3) becomes $\varepsilon=\varepsilon_0(k_z)-4V_{dd\pi}S$, where $\varepsilon_0(k_z)$ is its value at $k_x=k_y=0$. In such a plane the energy depends on $k_x$ and $k_y$ through $S$ alone. With $E_p=0$, equation (1) reads

$$
E^2-\varepsilon_0E+4V_{dd\pi}SE-4t^2S=0 .
$$

Differentiating with respect to $S$ and solving for the derivative gives

$$
\frac{dE}{dS}=\frac{4(t^2-V_{dd\pi}E)}{2E-\varepsilon}.
$$

For the upper root the denominator is twice the square root in (2), hence positive. The numerator is positive as long as $E<t^2/V_{dd\pi}=20$ eV, far above this band. The minimum in every plane is therefore at $k_x=k_y=0$.

If the Fermi energy lies less than $0.120$ eV above the band bottom, the planes near $k_z=\pi/a$ contain no occupied $xy$ states. The surface is then closed: an elongated three-dimensional pocket. Above $0.120$ eV every plane contains occupied states. The in-plane zone boundary has $S\ge1$, and its lowest energy is that of X at $k_z=0$, so between $0.120$ eV and $0.841$ eV the occupied region in each plane is bounded by a closed curve around $k_x=k_y=0$, and the surface is a tube open along $k_z$. The band is "nearly" two dimensional in this sense: it looks so at energies large compared with $4|V_{dd\delta}|$. Reaching a Fermi energy of $0.120$ eV takes heavy doping: with all three bands filled to this level, the model holds about $0.11$ electrons per Ti, or $1.8\times10^{21}$ cm$^{-3}$. At much lower densities the pockets are closed.

## Can hopping between oxygens supply the heavy mass?

One might expect a path Ti–O–O–Ti to carry the $xy$ electron along $z$. At $k_x=k_y=0$ it cannot. Wave vectors on this line are unchanged by $x\to-x$ and $y\to-y$, so Bloch states on it can be classified by both parities, and $d_{xy}$ is odd under both. The first mirror takes an $x$-bond oxygen at $a/2$ to $-a/2$, one lattice vector away, with Bloch factor $e^{\pm ik_xa}=1$. The same holds for $y$-bond oxygens under the second mirror, and all other oxygens shift at most by such lattice vectors. The parity of an oxygen Bloch state is then that of its orbital. An $s$ orbital is even under both mirrors, and a $p$ orbital is odd under at most one. No oxygen $s$ or $p$ state can mix with $d_{xy}$ on this line, whatever the range of the O–O hopping.

The heavy mass at $\Gamma$ is the curvature along this very line, so O–O hopping leaves it unchanged. Functions of $d_{xy}$ type on other atoms do have the required parities. In a real crystal $V_{dd\delta}$ in (5) should therefore be read as an effective parameter, fixed by the full curvature along $\Gamma$–Z.

The light mass does change. For small $k_x$, with $k_y=k_z=0$, $d_{xy}$ couples to $p_y$ on the $x$-bond oxygen with strength $i\tau k_xa$. At $\Gamma$ this $p_y$ orbital mixes with $p_y$ on the other two oxygens; mixing with $p_x$ and $p_z$ cancels in the sum over the four neighbours. A hop along the unit vector $\mathbf n$ between two $p_y$ orbitals has amplitude $V_{pp\sigma}n_y^2+V_{pp\pi}(1-n_y^2)$. Between $x$- and $y$-bond oxygens, and between $y$- and $z$-bond oxygens, $n_y^2=1/2$, and the four hops sum to $2(V_{pp\sigma}+V_{pp\pi})$. Between $x$- and $z$-bond oxygens $n_y=0$, and the sum is $4V_{pp\pi}$.

Let $M$ be the symmetric $3\times3$ matrix with these off-diagonal elements and zero diagonal. Second-order perturbation theory replaces $1/\Delta$ in the light mass by $[(\Delta-M)^{-1}]_{11}$, where index 1 is the $x$-bond oxygen. Take $V_{pp\sigma}=0.50$ eV and $V_{pp\pi}=-0.10$ eV, with $\Delta$ still measured from the oxygen on-site level. The off-diagonal elements are $0.80$, $0.80$ and $-0.40$ eV. The inverse element is the cofactor divided by the determinant:

$$
\frac{3^2-0.8^2}{23.192}=\frac{8.36}{23.192}=0.3605\ \text{eV}^{-1}.
$$

The light mass falls to $0.807\,m_e$, the heavy mass stays at $8.35\,m_e$, and the ratio becomes $10.35$.

Away from the line $k_x=k_y=0$ the parity argument no longer applies. With O–O hopping but no direct Ti–Ti hopping, the $xy$ energy at $k_x=k_y=\pi/2a$ differs by $1.75$ meV between $k_z=0$ and $k_z=\pi/a$. This value is for $V_{pd\sigma}=-2.0$ eV and an $e_g$ on-site level $2.0$ eV above the $t_{2g}$ one, and it changes with these two parameters. It compares the end points only. At $k_za=\pi/2$ the $yz$ and $zx$ levels, with $S=\tfrac12+\sin^2(k_za/2)$, cross the $xy$ level, O–O hopping mixes them, and the most $xy$-like level moves over about $28$ meV along the line. At general $\mathbf k$, O–O hopping also mixes the three orbital types.

## Very close to the band bottom

Spin-orbit coupling mixes the three orbitals where they are degenerate. Write it as $\xi\,\mathbf L\cdot\mathbf S$, with both angular momenta in units of $\hbar$, and keep its action within $t_{2g}$. From $L_z=-i(x\partial_y-y\partial_x)$,

$$
L_z\,yz=-i\,zx,\qquad L_z\,zx=i\,yz,
$$

while $L_z\,xy$ lies outside $t_{2g}$. For $p$ functions the same operator gives $L_zx=iy$ and $L_zy=-ix$. Under the correspondence $yz,zx,xy\leftrightarrow x,y,z$, the $t_{2g}$ matrices are minus the $p$ matrices; cyclic permutation extends this to $L_x$ and $L_y$. Hence $\mathbf L=-\boldsymbol\ell$, where $\boldsymbol\ell$ is an angular momentum with $\ell=1$.

For total $j=3/2$, $\boldsymbol\ell\cdot\mathbf S=1/2$, and for $j=1/2$ it is $-1$. The quartet therefore lies at $-\xi/2$ and the doublet at $+\xi$. For the chosen $\xi=20$ meV the splitting is $3\xi/2=30$ meV.

The quartet states with $j_z=\pm3/2$ have $\ell_z=\pm1$ and contain only $yz$ and $zx$. Both are light along $z$, so the inverse mass is $1/m_l$. Applying the lowering operator to $|\ell_z{=}1,\uparrow\rangle$ gives

$$
|j_z=\tfrac12\rangle=\sqrt{\tfrac23}\,|xy,\uparrow\rangle+\sqrt{\tfrac13}\,|\ell_z=1,\downarrow\rangle ,
$$

up to the phase chosen for $xy$. This state has weight $2/3$ on the heavy orbital and $1/3$ on light ones. Along $z$ the $k^2$ energy conserves $\ell_z$ and spin, so it does not couple different $j_z$. First-order perturbation theory averages the inverse masses, and the ratio of the two quartet masses is

$$
\frac{1/m_l}{2/(3m_h)+1/(3m_l)}=\frac{3}{1+2m_l/m_h}. \tag{6}
$$

It stays below 3 for any finite $m_h$ and tends to 3 when $m_h\to\infty$. Without O–O hopping, the program finds $0.881\,m_e$ and $2.18\,m_e$, a ratio of $2.48$. The lighter mass differs slightly from $0.884\,m_e$ because the quartet lies $\xi/2$ lower, which changes $t^2/\Delta$ to $t^2/(\Delta-\xi/2)$.

Equation (6) holds where the kinetic energies are small compared with 30 meV. This range is narrow: where the light quartet band has risen by 9 meV along $z$, the ratio of the two band energies at equal $k_z$ is already 2.8. SrTiO$_3$ is cubic only above about 105 K, where $k_BT\approx9$ meV; below that temperature the tetragonal distortion, absent from this model, splits the quartet. Equation (5) describes the underlying orbital bands. Along $z$ the heavy $xy$ band separates from the light pair once the light and heavy energies differ by much more than the splitting; $yz$ and $zx$ have equal orbital energies along this axis, so spin-orbit coupling keeps them mixed as $\ell_z=\pm1$ and splits them by roughly $\xi$, but both are light. A mass ratio quoted for SrTiO$_3$ therefore needs its energy range and direction: in this model, along a cubic axis, it is about 2.5 between the two quartet bands at the very bottom and about 9 for the underlying orbital bands. Along [111] and without O–O hopping, $k_x^2=k_y^2=k_z^2$ gives the three uncoupled orbitals equal $k^2$ energies, and the two quartet masses coincide. O–O hopping couples the orbitals at order $k^2$ in this direction and removes the coincidence.

## Computed values

```
lattice constant a = 0.39 nm
pd-pi hopping t = 1.00 eV
t2g - O p separation at Gamma = 3.00 eV
V_dd_pi = 0.050 eV
V_dd_delta = -0.030 eV
STO-3G overlap Ti 3d - O 2p, pi, at a/2 = 9.975e-02 (no unit)
STO-3G overlap Ti 3d - Ti 3d, pi, at a = -5.938e-03 (no unit)
STO-3G overlap Ti 3d - Ti 3d, delta, at a = 5.578e-04 (no unit)
largest |Ti d_xy - O p| core integral, z bond = 0.0e+00 hartree
|Ti d_xy - O p_y| core integral, x bond = 1.2435 hartree
largest error of closed dispersion, 12 random k = 2.2e-15 eV
t^2/gap = 0.3333 eV
t^2/gap - V_dd_pi = 0.2833 eV
light mass = 0.884 m_e
heavy mass = 8.350 m_e
light mass in SI = 8.054e-31 kg
heavy mass in SI = 7.606e-30 kg
mass ratio from eigenvalues = 9.444
mass ratio from formula = 9.444
mass ratio for V_dd_delta = -0.01 eV: 28.33
mass ratio for V_dd_delta = -0.02 eV: 14.17
mass ratio for V_dd_delta = -0.05 eV: 5.67
xy band rise Gamma to X (in plane) = 0.841 eV
xy band rise Gamma to M (in plane) = 1.413 eV
xy band rise Gamma to Z = opening energy = 0.120 eV
O-O hopping pp_sigma = 0.50 eV
O-O hopping pp_pi = -0.10 eV
with O-O hopping: inverse-gap element = 0.3605 1/eV
with O-O hopping: light mass = 0.807 m_e
with O-O hopping: heavy mass = 8.350 m_e
with O-O hopping: mass ratio = 10.35
O-O only, no d-d: kz width at kx=ky=0 = 2.2e-12 meV
O-O only, no d-d: kz change at kx=ky=pi/(2a) = 1.75 meV
spin-orbit parameter xi = 20.0 meV
spin-orbit splitting at Gamma = 30.0 meV
with spin-orbit: lighter quartet mass along z = 0.881 m_e
with spin-orbit: heavier quartet mass along z = 2.182 m_e
with spin-orbit: mass ratio at Gamma = 2.477
with spin-orbit and V_dd_delta = 0: mass ratio = 3.000
```
